# Deformation potentials of the Γ and K optical phonons in graphene: test program

```python
"""
Result under test: for graphene with bond-length-dependent hopping -t(b),
    <D^2>_Gamma(E2g, each partner) = 9/4 slope^2,
    <D^2>_K(A1')                   = 9/2 slope^2,   ratio 2.
slope = dt/db; <D^2> = (1/4) sum over the two pi bands (initial and final) of
|matrix element of dH/du|^2 at the Dirac point. A phonon pattern e[s] has
|e_A|^2 + |e_B|^2 = 1 and displaces atom s at r by e[s] exp(i q.r).
Lengths are in angstrom and energies in eV.
t and slope are taken from the pi-pi* splitting of C2H4 (LDA).
"""
import numpy as np
from scipy import constants as sc
from pyscf import gto, dft

bond = 1.42          # C-C length, angstrom (rough value for graphene)
step = 0.02          # step of the bond-length derivative, angstrom


def ethylene_hopping(length, basis):
    """Half the pi-pi* Kohn-Sham splitting; the molecule lies in the xy plane."""
    ch = 1.09
    x_h = length / 2 + ch * np.cos(np.pi / 3)
    y_h = ch * np.sin(np.pi / 3)
    atoms = [("C", (sign * length / 2, 0, 0)) for sign in (1, -1)]
    atoms += [("H", (sx * x_h, sy * y_h, 0)) for sx in (1, -1) for sy in (1, -1)]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "lda,vwn"
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    odd = np.array([lab[3] in ("z", "xz", "yz")
                    for lab in mol.ao_labels(fmt=None)])
    c2 = np.abs(mf.mo_coeff) ** 2
    is_pi = c2[odd].sum(axis=0) / c2.sum(axis=0) > 0.99
    occupied = mf.mo_energy[is_pi & (mf.mo_occ > 0)]
    empty = mf.mo_energy[is_pi & (mf.mo_occ == 0)]
    assert len(occupied) == 1
    hartree = sc.physical_constants["Hartree energy in eV"][0]
    return 0.5 * (empty.min() - occupied[0]) * hartree


t_minus, t0, t_plus = [ethylene_hopping(bond + x, "6-31g*")
                       for x in (-step, 0.0, step)]
slope = (t_plus - t_minus) / (2 * step)
slope_other = (ethylene_hopping(bond + step, "cc-pvdz")
               - ethylene_hopping(bond - step, "cc-pvdz")) / (2 * step)
assert t0 > 0 and slope < 0
decay = slope / t0   # logarithmic slope, 1/angstrom

# ---------------------------------------------------------------- lattice
delta = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])
a1, a2 = delta[0] - delta[1], delta[0] - delta[2]
K = np.array([4 * np.pi / (3 * np.sqrt(3) * bond), 0.0])
zero = np.zeros(2)


def stretch_row(d, i, j, q):
    """Row c such that c.e is the stretch of a bond from sublattice i to j."""
    row = np.zeros((2, 2), complex)
    unit = d / np.linalg.norm(d)
    row[j] += unit * np.exp(1j * q @ d)
    row[i] -= unit
    return row.ravel()


def normal_modes(q):
    """In-plane modes of springs to first, second and third neighbours."""
    bonds = [(d, 0, 1, 1.0) for d in delta]
    bonds += [(d, s, s, 0.15) for d in (a1, a2, a2 - a1) for s in (0, 1)]
    bonds += [(-2 * d, 0, 1, 0.05) for d in delta]
    dyn = np.zeros((4, 4), complex)
    for d, i, j, spring in bonds:
        row = stretch_row(d, i, j, q)
        dyn += spring * np.outer(row.conj(), row)
    values, vectors = np.linalg.eigh(dyn)
    return values, [vectors[:, n].reshape(2, 2) for n in range(4)]


# ------------------------------------- finite displacements, 18-atom cell
cells = [i * a1 + j * a2 for i in range(3) for j in range(3)]
sites = np.array([r + s * delta[0] for r in cells for s in (0, 1)])
sublattice = np.array([s for r in cells for s in (0, 1)])
images = np.array([3 * (i * a1 + j * a2)
                   for i in range(-2, 3) for j in range(-2, 3)])


def distances(pos):
    d = pos[None, None, :, :] - pos[None, :, None, :] + images[:, None, None, :]
    return np.sqrt((d ** 2).sum(axis=-1))


rest = distances(sites)


def hamiltonian(pos, reach, site_term):
    linked = (rest > 0.1) & (rest < reach)
    r = distances(pos)
    hop = np.where(linked, t0 * np.exp(decay * (r - bond)), 0.0).sum(axis=0)
    return -hop + site_term * np.diag(hop.sum(axis=1))


def displaced_matrix(k, q, e, reach=1.1 * bond, site_term=0.0):
    """2x2 deformation potential from k to k+q by central differences."""
    u = e[sublattice] * np.exp(1j * sites @ q)[:, None]
    h = 1e-4
    dH = 0
    for part, factor in ((u.real, 1), (u.imag, 1j)):
        dH = dH + factor * (hamiltonian(sites + h * part, reach, site_term)
                            - hamiltonian(sites - h * part, reach, site_term)) / (2 * h)

    def bloch(kk):
        wave = np.exp(1j * sites @ kk) / 3
        return np.array([wave * (sublattice == s) for s in (0, 1)]).T
    return bloch(k + q).conj().T @ dH @ bloch(k)


def average_square(m):
    return (np.abs(m) ** 2).sum() / 4


val_G, modes_G = normal_modes(zero)
val_K, modes_K = normal_modes(K)
assert val_K[3] - val_K[2] > 0.1          # the highest K mode is not degenerate
assert abs(val_G[3] - val_G[2]) < 1e-10   # the optical Gamma pair is degenerate
D2_G = [average_square(displaced_matrix(K, zero, e)) for e in modes_G]
D2_K = [average_square(displaced_matrix(K, K, e)) for e in modes_K]
formula_G, formula_K = 9 / 4 * slope ** 2, 9 / 2 * slope ** 2
assert np.allclose(D2_G[2:], formula_G, rtol=1e-5)
assert abs(D2_K[3] / formula_K - 1) < 1e-5
assert max(D2_G[:2] + D2_K[:3]) < 1e-6 * formula_G   # all other modes decouple

# The symmetry-derived K pattern must be the highest mode of the spring model.
v = 1.5 * np.array([1j, 1.0])
e_K = np.array([-v.conj() / 3, v / 3])
e_G = np.array([[1.0, 0.0], [-1.0, 0.0]]) / np.sqrt(2)
phases = np.exp(1j * delta @ K)
assert np.allclose((phases[:, None] * delta / bond).sum(axis=0), v)
assert abs(abs(np.vdot(e_K, modes_K[3])) - 1) < 1e-10


def stretches(q, e):
    return np.array([stretch_row(d, 0, 1, q) @ e.ravel() for d in delta])


s_G, s_K = stretches(zero, e_G), stretches(K, modes_K[3])
total_G, total_K = (np.abs(s_G) ** 2).sum(), (np.abs(s_K) ** 2).sum()
assert abs(total_G - 3) < 1e-10 and abs(total_K - 3) < 1e-10
assert np.allclose(np.abs(s_K), 1)
# Squared weights of the two phase windings contained in the Gamma stretches.
winding = [abs((phases ** n * s_G).sum()) ** 2 / 3 for n in (1, -1)]
assert np.allclose(winding, total_G / 2)

# Longer-range two-centre hopping and distance-dependent site energies.
far_G = average_square(displaced_matrix(K, zero, modes_G[3], 4.2, 0.3))
far_K = average_square(displaced_matrix(K, K, modes_K[3], 4.2, 0.3))
assert abs(far_K / far_G - 2) < 1e-4
assert abs(far_G / formula_G - 1) > 0.01   # the size of D does change


# -------------------------------------------- analytic Bloch-space coupling
def coupling(k, q, e):
    s = stretches(q, e)
    m = np.zeros((2, 2), complex)
    m[0, 1] = -slope * (np.exp(1j * delta @ k) * s).sum()
    m[1, 0] = -slope * (np.exp(-1j * delta @ (k + q)) * s).sum()
    return m


for q, e in ((zero, e_G), (K, e_K)):
    assert np.allclose(coupling(K, q, e), displaced_matrix(K, q, e), atol=1e-4)


def bloch_h(k):
    f = -t0 * np.exp(1j * delta @ k).sum()
    return np.array([[0, f], [np.conj(f), 0]])


def ring(radius, count=24):
    angle = 2 * np.pi * (np.arange(count) + 0.3) / count
    return radius * np.array([np.cos(angle), np.sin(angle)]).T


def circle_average(q, e):
    """Upper band to upper band, independent directions near the Dirac points."""
    m = coupling(K, q, e)
    start = [np.linalg.eigh(bloch_h(K + p))[1][:, 1] for p in ring(1e-4)]
    end = [np.linalg.eigh(bloch_h(K + q + p))[1][:, 1] for p in ring(1e-4)]
    return np.mean([abs(b.conj() @ m @ a) ** 2 for a in start for b in end])


circle_G, circle_K = circle_average(zero, e_G), circle_average(K, e_K)
assert abs(circle_G / formula_G - 1) < 1e-3
assert abs(circle_K / formula_K - 1) < 1e-3

# ------------------------------------------------------ neglected effects
hw_G, hw_K = 0.20, 0.16                    # rough phonon energies, eV
velocity = 1.5 * t0 * bond                 # hbar times Dirac velocity, eV angstrom
p_values = ring(1e-3)
numeric_velocity = np.mean([abs(bloch_h(K + p)[0, 1]) for p in p_values]) / 1e-3
assert abs(numeric_velocity / velocity - 1) < 1e-3

carrier_energy = 0.20
p_values = ring(carrier_energy / velocity)
off_G = np.mean([average_square(coupling(K + p, zero, e_G)) for p in p_values])
off_K = np.mean([average_square(coupling(K + p, K, e_K)) for p in p_values])
ratio_off = off_K / off_G
assert abs(ratio_off - 2) < 0.05

mass = 12 * sc.atomic_mass
def zero_point_square(hw):
    """hbar / (2 M omega) in angstrom^2."""
    return sc.hbar ** 2 / (2 * mass * hw * sc.e) * 1e20


l2_G, l2_K = zero_point_square(hw_G), zero_point_square(hw_K)
g2_G, g2_K = formula_G * l2_G, formula_K * l2_K
# Summed over the four in-plane branches, each bond has squared stretch 2.
for q in (zero, K, np.array([0.31, 0.17])):
    _, modes = normal_modes(q)
    sums = sum(np.abs(stretches(q, e)) ** 2 for e in modes)
    assert np.allclose(sums, 2)
bond_variance = 2 * l2_G
slope_change = np.exp(0.5 * decay ** 2 * bond_variance) - 1


def matrix_sign(h):
    w, u = np.linalg.eigh(h)
    return (u * np.sign(w)) @ u.conj().T


def exchange_coefficient(P):
    """Growth of P per unit logarithm of momentum, in units of alpha, from
    the exchange energy (1/2) integral V(k) sign(H), V = 2 pi e^2 / k."""
    P = P / np.linalg.norm(P)
    lam, p = 1e-6, 1e-3
    response = 0
    points = ring(p)
    for shift in points:
        H = np.zeros((4, 4), complex)
        H[:2, :2], H[2:, 2:] = bloch_h(K + shift), bloch_h(2 * K + shift)
        response = response + (matrix_sign(H + lam * P)
                               - matrix_sign(H - lam * P)) / (2 * lam)
    response = response / len(points)
    return 0.5 * velocity * p * np.trace(P @ response).real


P_G = np.zeros((4, 4), complex)
P_G[:2, :2], P_G[2:, 2:] = coupling(K, zero, e_G), coupling(2 * K, zero, e_G)
P_K = np.zeros((4, 4), complex)
P_K[2:, :2] = coupling(K, K, e_K)
P_K[:2, 2:] = P_K[2:, :2].conj().T
c_G, c_K = exchange_coefficient(P_G), exchange_coefficient(P_K)
assert abs(c_G - 0.25) < 1e-3 and abs(c_K - 0.5) < 1e-3

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # e^2, eV angstrom
alpha_bare = coulomb / velocity
screening = 1 + np.pi * alpha_bare / 2                 # static Dirac-sea RPA
alpha = alpha_bare / screening
zone_area = (2 * np.pi) ** 2 / abs(a1[0] * a2[1] - a1[1] * a2[0])
k_cut = np.sqrt(zone_area / (2 * np.pi))                # two cones fill the zone
log_range = np.log(velocity * k_cut / carrier_energy)
ratio_exchange = 2 * ((1 + c_K * alpha * log_range)
                      / (1 + c_G * alpha * log_range)) ** 2

au_force = (sc.physical_constants["Hartree energy in eV"][0]
            / (sc.physical_constants["Bohr radius"][0] * 1e10))

print(f"C-C length used: {bond:.2f} angstrom")
print(f"C2H4 hopping t, LDA/6-31G*: {t0:.3f} eV")
print(f"C2H4 t at length -{step:.2f} angstrom: {t_minus:.4f} eV")
print(f"C2H4 t at length +{step:.2f} angstrom: {t_plus:.4f} eV")
print(f"slope dt/db, 6-31G*: {slope:.3f} eV/angstrom")
print(f"slope dt/db, cc-pVDZ: {slope_other:.3f} eV/angstrom")
print(f"Gamma |M_AB|: {abs(coupling(K, zero, e_G)[0, 1]):.3f} eV/angstrom")
print(f"K |M_AB|: {abs(coupling(K, K, e_K)[0, 1]):.3f} eV/angstrom")
print(f"<D^2> Gamma, formula: {formula_G:.3f} eV^2/angstrom^2")
print(f"<D^2> Gamma, displaced, mode 1: {D2_G[2]:.3f} eV^2/angstrom^2")
print(f"<D^2> Gamma, displaced, mode 2: {D2_G[3]:.3f} eV^2/angstrom^2")
print(f"<D^2> K, formula: {formula_K:.3f} eV^2/angstrom^2")
print(f"<D^2> K, displaced: {D2_K[3]:.3f} eV^2/angstrom^2")
print(f"ratio K/Gamma, displaced: {D2_K[3] / D2_G[3]:.6f} (no unit)")
print(f"<D^2> Gamma: {formula_G / au_force ** 2:.5f} hartree^2/bohr^2")
print(f"<D^2> K: {formula_K / au_force ** 2:.5f} hartree^2/bohr^2")
print(f"largest <D^2> of other K modes: {max(D2_K[:3]):.1e} eV^2/angstrom^2")
print("Gamma bond stretches, motion along x:",
      " ".join(f"{x:.3f}" for x in s_G.real), "(per unit amplitude)")
print("K bond stretch moduli:", " ".join(f"{abs(x):.3f}" for x in s_K),
      "(per unit amplitude)")
print(f"summed squared stretch Gamma, K: {total_G:.3f}, {total_K:.3f} (no unit)")
print(f"Gamma winding weights: {winding[0]:.3f}, {winding[1]:.3f} (no unit)")
print(f"circle average Gamma: {circle_G:.3f} eV^2/angstrom^2")
print(f"circle average K: {circle_K:.3f} eV^2/angstrom^2")
print(f"long-range hopping <D^2> Gamma: {far_G:.3f} eV^2/angstrom^2")
print(f"long-range hopping <D^2> K: {far_K:.3f} eV^2/angstrom^2")
print(f"long-range hopping ratio: {far_K / far_G:.6f} (no unit)")
print(f"rough phonon energies Gamma, K: {hw_G:.2f}, {hw_K:.2f} eV")
print(f"hbar/(2 M omega) Gamma: {l2_G:.3e} angstrom^2")
print(f"hbar/(2 M omega) K: {l2_K:.3e} angstrom^2")
print(f"g^2 Gamma: {g2_G:.4f} eV^2")
print(f"g^2 K: {g2_K:.4f} eV^2")
print(f"g^2 ratio K/Gamma: {g2_K / g2_G:.3f} (no unit)")
print(f"hbar times Dirac velocity: {velocity:.3f} eV angstrom")
print(f"carrier energy for the estimates: {carrier_energy:.2f} eV")
print(f"ratio at that carrier energy: {ratio_off:.4f} (no unit)")
print(f"zero-point bond variance, estimate: {bond_variance:.2e} angstrom^2")
print(f"slope change by zero-point motion along the bond only: {100 * slope_change:.2f} percent")
print(f"exchange coefficient Gamma: {c_G:.4f} alpha")
print(f"exchange coefficient K: {c_K:.4f} alpha")
print(f"bare alpha: {alpha_bare:.2f} (no unit)")
print(f"static screening factor: {screening:.2f} (no unit)")
print(f"screened alpha: {alpha:.3f} (no unit)")
print(f"cutoff energy: {velocity * k_cut:.2f} eV")
print(f"logarithm of cutoff over carrier energy: {log_range:.2f} (no unit)")
print(f"ratio with screened exchange, rough: {ratio_exchange:.1f} (no unit)")
print("no test failed")
```

It prints:

```
C-C length used: 1.42 angstrom
C2H4 hopping t, LDA/6-31G*: 2.550 eV
C2H4 t at length -0.02 angstrom: 2.6366 eV
C2H4 t at length +0.02 angstrom: 2.4656 eV
slope dt/db, 6-31G*: -4.274 eV/angstrom
slope dt/db, cc-pVDZ: -4.233 eV/angstrom
Gamma |M_AB|: 9.067 eV/angstrom
K |M_AB|: 12.822 eV/angstrom
<D^2> Gamma, formula: 41.102 eV^2/angstrom^2
<D^2> Gamma, displaced, mode 1: 41.102 eV^2/angstrom^2
<D^2> Gamma, displaced, mode 2: 41.102 eV^2/angstrom^2
<D^2> K, formula: 82.203 eV^2/angstrom^2
<D^2> K, displaced: 82.203 eV^2/angstrom^2
ratio K/Gamma, displaced: 2.000000 (no unit)
<D^2> Gamma: 0.01554 hartree^2/bohr^2
<D^2> K: 0.03109 hartree^2/bohr^2
largest <D^2> of other K modes: 1.8e-22 eV^2/angstrom^2
Gamma bond stretches, motion along x: 0.000 -1.225 1.225 (per unit amplitude)
K bond stretch moduli: 1.000 1.000 1.000 (per unit amplitude)
summed squared stretch Gamma, K: 3.000, 3.000 (no unit)
Gamma winding weights: 1.500, 1.500 (no unit)
circle average Gamma: 41.102 eV^2/angstrom^2
circle average K: 82.203 eV^2/angstrom^2
long-range hopping <D^2> Gamma: 33.289 eV^2/angstrom^2
long-range hopping <D^2> K: 66.579 eV^2/angstrom^2
long-range hopping ratio: 2.000000 (no unit)
rough phonon energies Gamma, K: 0.20, 0.16 eV
hbar/(2 M omega) Gamma: 8.709e-04 angstrom^2
hbar/(2 M omega) K: 1.089e-03 angstrom^2
g^2 Gamma: 0.0358 eV^2
g^2 K: 0.0895 eV^2
g^2 ratio K/Gamma: 2.500 (no unit)
hbar times Dirac velocity: 5.431 eV angstrom
carrier energy for the estimates: 0.20 eV
ratio at that carrier energy: 1.9986 (no unit)
zero-point bond variance, estimate: 1.74e-03 angstrom^2
slope change by zero-point motion along the bond only: 0.25 percent
exchange coefficient Gamma: 0.2500 alpha
exchange coefficient K: 0.5000 alpha
bare alpha: 2.65 (no unit)
static screening factor: 5.16 (no unit)
screened alpha: 0.513 (no unit)
cutoff energy: 5.95 eV
logarithm of cutoff over carrier energy: 3.39 (no unit)
ratio with screened exchange, rough: 3.4 (no unit)
no test failed
```
